Question: How do I get an NH₄Br deposition temperature, with an error bar, from onset readings?

HBr etch exhaust meets an ammonia stream, leaving 100 Pa of NH₃ and 10 Pa of HBr at the pipe wall. Below which wall temperature can solid form? I have four readings, made up for this exercise, of the temperature at which a deposit neither grows nor shrinks:

406 K at 2.0 Pa NH₃ and 1.0 Pa HBr
436 K at 15 Pa NH₃ and 8.0 Pa HBr
474 K at 120 Pa NH₃ and 50 Pa HBr
516 K at 800 Pa NH₃ and 400 Pa HBr

The standard errors, rounding included, are σ_T = 1 K per temperature and ε = 5 % per pressure, all independent.

Answer

Take ideal gases over a pure solid at the wall temperature, with constant, positive ΔH and ΔS for NH₄Br(s) = NH₃ + HBr. Define y = ln(p_NH₃·p_HBr/p₀²) with p₀ = 100 kPa; here y < 0. The reaction Gibbs energy is

ΔG = ΔH − T(ΔS − Ry),

with R the gas constant. Deposition is the reverse reaction and requires ΔG > 0, so solid can form only below

T_dep = ΔH/(ΔS − Ry).

Fitting the readings

Each reading has ΔG = 0, so the model is the line y = a − bx, with x = 1/T, a = ΔS/R and b = ΔH/R. To first order in the errors, a reading is displaced from this line by

e = δy − b·δT/T²,

with variance s² = 2ε² + (bσ_T/T²)², since two pressures enter y. Fix the weights w = 1/s² using the estimate b ≈ 2.28 × 10⁴ K from the first and last readings.

Let W = Σw, let ⟨…⟩ denote the weighted mean, and put D = Σw(x − ⟨x⟩)². Minimising χ² = Σw(y − a + bx)² gives

b = −Σw(x − ⟨x⟩)y/D,
a = ⟨y⟩ + b⟨x⟩.

Here W = 239, ⟨x⟩ = 0.002152 K⁻¹, ⟨y⟩ = −15.21 and D = 8.86 × 10⁻⁶ K⁻². The minimum is χ² = 2.2, with two degrees of freedom.

Carrying the errors through

Inserting y = a − bx + e into the estimates gives

δb = −Σw(x − ⟨x⟩)e/D,
δa = ⟨e⟩ + ⟨x⟩δb.

Because each e has variance 1/w, δb has variance 1/D and ⟨e⟩ has variance 1/W. The two are uncorrelated, since Σw(x − ⟨x⟩) = 0. Hence

σ_H = R/√D,
σ_S = R√(1/W + ⟨x⟩²/D),

and the fit yields

ΔH = 188.1 ± 2.8 kJ/mol,
ΔS = 278.3 ± 6.0 J/(mol K).

These are parameters of the model behind the made-up readings, not measured properties of NH₄Br. Both errors contain δb, so their correlation coefficient is ⟨x⟩/√(⟨x⟩² + D/W) = 0.996.

Your pipe

Treat its pressures as prescribed, so that y = −16.12. Differentiating T_dep = b/(a − y) gives

δT_dep = (T_dep²/b)[(1/T_dep − ⟨x⟩)δb − ⟨e⟩],

and therefore

σ_dep = (T_dep²/b)√[1/W + (1/T_dep − ⟨x⟩)²/D].

In this model, solid can form below T_dep = 456.1 ± 0.6 K.

Dropping the correlation would give (T_dep/ΔH)√(σ_H² + T_dep²σ_S²) = 9.5 K, more than ten times the correct error.

A shared calibration error acts differently. If all eight pressure readings are too high by an assumed factor f = 1.1, every fitted y rises by 2 ln f. Then ΔH is unchanged, ΔS comes out too high by 2R ln f = 1.6 J/(mol K), and the T_dep above is too low by 1.8 K. The residuals stay the same, so χ² cannot reveal this error.